# First-Passage Variance of Oxide-Trap Capture through One Reversible Metastable State

Suppose that a neutral oxide defect captures a hole in two steps and never turns back. It leaves its stable neutral state 1 at rate $a$ for a charged metastable state $2'$, and leaves $2'$ at rate $c$ for the stable charged state 2. Each waiting time is exponential, and an exponential time of rate $r$ has mean $1/r$ and variance $1/r^2$. The two waits are independent, so their means and variances add. The capture time $T$ then has the squared coefficient of variation

$$
C^2\equiv\frac{\operatorname{Var}T}{\langle T\rangle^2}
=\frac{1/a^2+1/c^2}{(1/a+1/c)^2}
=\frac{a^2+c^2}{(a+c)^2}
=1-\frac{2ac}{(a+c)^2}.
$$

If one step is much slower than the other, it alone sets the time and $C^2$ is close to 1, the value of a single exponential. If the steps are equally fast, $C^2=1/2$: two comparable waits average out part of each other's scatter.

In a real nonradiative multiphonon trap the metastable state is reversible. From $2'$ the defect can also give the hole back, at rate $b$, and must then start again:

$$
1\;\underset{b}{\overset{a}{\rightleftharpoons}}\;2'\;\xrightarrow{\;c\;}\;2 .
$$

The rates are constant, which requires steady bias and temperature, and the jumps have no memory. We take $a,c>0$ and $b\ge 0$, start the clock in state 1, and stop it at the first arrival in state 2. What the defect does after that arrival has no influence on $T$.

**The variance.** Divide the history into cycles, each made of one wait in state 1 and one wait in $2'$. The wait in $2'$ ends at the total rate $d=b+c$. It ends in success with probability $q=c/d$ and in a return with probability $p=b/d=1-q$. Because the two exits compete at constant rates, the length of the wait is independent of which exit is taken. Every cycle, successful or not, therefore has the same mean $\mu$ and variance $v$:

$$
\mu=\frac1a+\frac1d=\frac{a+d}{ad},\qquad
v=\frac1{a^2}+\frac1{d^2}=\frac{a^2+d^2}{a^2d^2}.
$$

Let $N$ be the number of cycles, the successful one included. After the first cycle the process is over with probability $q$, or starts afresh with probability $p$. Hence $\langle N\rangle=1+p\langle N\rangle$, so $\langle N\rangle=1/q$. In the same way,

$$
\langle N^2\rangle=1+2p\langle N\rangle+p\langle N^2\rangle
\;\Rightarrow\;
\langle N^2\rangle=\frac{1+2p/q}{q}=\frac{q+2p}{q^2}=\frac{1+p}{q^2},
$$

and $\operatorname{Var}N=(1+p)/q^2-1/q^2=p/q^2$.

For given $N$ the capture time has mean $N\mu$ and variance $Nv$. Averaging over $N$ gives

$$
\langle T\rangle=\frac{\mu}{q}=\frac{d}{c}\,\frac{a+d}{ad}=\frac{a+b+c}{ac}.
$$

The variance has two parts, the scatter within cycles and the scatter in their number:

$$
\operatorname{Var}T=\frac{v}{q}+\mu^2\frac{p}{q^2}
=\frac{a^2+d^2}{a^2cd}+\frac{b(a+d)^2}{a^2c^2d}
=\frac{c(a^2+d^2)+b(a+d)^2}{a^2c^2d}.
$$

Expanding $(a+d)^2$ and using $b+c=d$, the numerator becomes $d(a^2+d^2)+2abd$. The factor $d$ cancels and leaves $a^2+d^2+2ab$. With $S=a+b+c=a+d$ we have $a^2+d^2=S^2-2ad$, and $-2ad+2ab=-2ac$. Therefore

$$
\boxed{\;\operatorname{Var}T=\frac{S^2-2ac}{(ac)^2},\qquad
C^2=1-\frac{2ac}{S^2}\;}
$$

For $b=0$ this is the opening result.

**The bounds.** Since $ac>0$, $C^2<1$. For the lower bound, write

$$
S^2-4ac=(a+c)^2-4ac+2b(a+c)+b^2=(a-c)^2+2b(a+c)+b^2\ge 0 .
$$

Thus $2ac/S^2\le 1/2$, and

$$
\frac12\le C^2<1 .
$$

Every term on the right of the previous identity is non-negative, so equality requires $b=0$ and $a=c$. For a truly reversible state, $b>0$, the lower inequality is strict too. The value 1 is a limit, approached when $ac\ll S^2$. This happens when entry is the bottleneck ($a\ll b+c$), when the final relaxation is the bottleneck ($c\ll a+b$), or when returns are so frequent that $b$ dominates $S$. In the last case $T$ is a sum over many short cycles whose random number carries nearly all the scatter.

If $b$ and $c$ are known, the lower bound can be sharpened. From $(a-d)^2\ge 0$ follows $(a+d)^2\ge 4ad$, so

$$
C^2=1-\frac{2ac}{(a+d)^2}\ge 1-\frac{c}{2d}=1-\frac{1-p}{2}=\frac{1+p}{2},
$$

with equality at $a=b+c$. A numerical minimization over $a$ with $b=0.3$ and $c=0.7\ \mathrm{s^{-1}}$ found $a=1.0000\ \mathrm{s^{-1}}$ and $C^2=0.6500$, as this bound requires for $p=0.3$. Read backwards, it limits the return probability: $p\le 2C^2-1$. This holds for the true $C^2$ of the trap; an estimate from a finite set of capture times brings its own sampling error.

**The distribution.** Let $P_1(t)$ and $P_{2'}(t)$ be the probabilities of being in each state before capture. They obey

$$
\dot P_1=-aP_1+bP_{2'},\qquad \dot P_{2'}=aP_1-(b+c)P_{2'},
$$

with $P_1(0)=1$, $P_{2'}(0)=0$, and the density of capture times is $f=cP_{2'}$. A Laplace transform, marked by a tilde, gives $(s+a)\tilde P_1=1+b\tilde P_{2'}$ and $(s+b+c)\tilde P_{2'}=a\tilde P_1$. Eliminating $\tilde P_1$,

$$
\tilde f(s)=\frac{ac}{(s+a)(s+b+c)-ab}=\frac{ac}{s^2+Ss+ac}
=\frac{\lambda_+}{s+\lambda_+}\,\frac{\lambda_-}{s+\lambda_-},
$$

$$
\lambda_\pm=\tfrac12\left(S\pm\sqrt{S^2-4ac}\right),\qquad
\lambda_++\lambda_-=S,\quad \lambda_+\lambda_-=ac .
$$

The identity used for the lower bound shows that the root is real, and since $ac>0$ both $\lambda_\pm$ are positive. Each factor is the transform of an exponential density, so $T$ is distributed as the sum of two independent exponential times with rates $\lambda_+$ and $\lambda_-$. Adding their variances gives $(\lambda_+^2+\lambda_-^2)/(\lambda_+\lambda_-)^2=(S^2-2ac)/(ac)^2$, the same result by another road. Returns change the two rates, but not the two-stage form. For $b>0$ the two times are not the dwell times in states 1 and $2'$.

It is tempting to eliminate the metastable state and use one effective rate $k=1/\langle T\rangle=ac/S$. This keeps the mean but sets $C^2=1$. It also fails at early times: the chain starts with $f(0)=0$ and gives a capture probability $act^2/2$ to leading order, whereas the single rate gives $kt$.

**A hole trap in a gate oxide.** Consider a trap 0.8 nm deep in the 5 nm SiO$_2$ gate oxide of a silicon p-channel transistor, under negative gate bias at 398.15 K (125 °C), where $k_BT=0.03431$ eV. The parameters are rough typical values, not a fit to a particular defect.

For the exchange of a hole, the vibrational energies of states 1 and $2'$ are parabolas of equal curvature, $E_rx^2$ and $E_r(x-1)^2+G$, where $x$ is a scaled configuration coordinate, $E_r=2.5$ eV the reorganization energy and $G$ the energy change. They cross at $x=(E_r+G)/(2E_r)$, so the classical barrier is $(E_r+G)^2/(4E_r)$. The barrier for return is lower by $G$, which makes it $(E_r-G)^2/(4E_r)$. A hole with kinetic energy $uk_BT$ has $G=\Delta-uk_BT$. For a hole at the subband edge, whose own shift with field is neglected, the oxide field $F$ shifts the level according to

$$
\Delta=0.48\ \mathrm{eV}-eF\,(0.8\ \mathrm{nm}).
$$

At 6 MV/cm, or 0.6 V/nm, $\Delta=0$.

Let $g(u)=1/(1+e^{u-\eta})$ be the occupation of the hole states, with $\eta$ the hole Fermi energy over $k_BT$. Capture needs a hole and release needs an empty hole state:

$$
a=K\!\int_0^\infty\! g\,e^{-(E_r+G)^2/(4E_rk_BT)}\,du,\qquad
b=K\!\int_0^\infty\!(1-g)\,e^{-(E_r-G)^2/(4E_rk_BT)}\,du .
$$

Here $K$ is a prefactor of $10^{12}\ \mathrm{s^{-1}}$ times a tunnelling factor. For a 4.5 eV hole barrier lowered linearly by the field and a tunnelling mass of 0.5 electron masses, that factor is $6.4\times10^{-6}$ at 6 MV/cm. The ratio of the two integrands is $e^{\eta-u}e^{-G/k_BT}=e^{\eta-\Delta/k_BT}$. It does not depend on $u$, so $a/b$ has this same value, for a degenerate hole gas as well.

One two-dimensional subband with mass $m=0.6$ electron masses gives the sheet density $p_s=n_0\ln(1+e^\eta)$, with $n_0=mk_BT/(\pi\hbar^2)$. The oxide charge balance, less a depletion charge of $2\times10^{12}\ \mathrm{cm^{-2}}$, gives $p_s=1.09\times10^{13}\ \mathrm{cm^{-2}}$ and $\eta=0.942$. With $\Delta=0$, $a/b=e^{0.942}=2.57$. The relaxation from $2'$ to 2 has the rate $c=10^{13}\,e^{-1.05/0.03431}\ \mathrm{s^{-1}}=0.512\ \mathrm{s^{-1}}$, taken as independent of field.

The integrals give $a=0.2445$ and $b=0.0953\ \mathrm{s^{-1}}$. Thus $S=0.8517\ \mathrm{s^{-1}}$, $ac=0.12516\ \mathrm{s^{-2}}$, and

$$
\langle T\rangle=\frac{0.8517}{0.12516}\ \mathrm{s}=6.80\ \mathrm{s},\qquad
\operatorname{Var}T=\frac{0.8517^2-2(0.12516)}{0.12516^2}\ \mathrm{s^2}=30.3\ \mathrm{s^2}.
$$

The standard deviation is 5.51 s and $C^2=0.655$. Numerical time integrals of the survival probability gave the same mean and variance, 6.8047 s and 30.3247 s$^2$. A jump-by-jump simulation of 200,000 captures gave 6.79 s and $C^2=0.653$.

The return probability is $p=0.157$, while the bound $2C^2-1$ allows up to 0.31; the bound is not an estimate of $p$. By one tenth of the mean time the chain has captured with probability 2.4%, against 9.5% for the single effective rate.

With the temperature and all other parameters held fixed, a rising field moves the trap from slow entry towards slow relaxation:

| $F$ (MV/cm) | $a$ (s$^{-1}$) | $b$ (s$^{-1}$) | $C^2$ |
|---:|---:|---:|---:|
| 4 | 0.012 | 1.07 | 0.995 |
| 5 | 0.056 | 0.33 | 0.928 |
| 6 | 0.245 | 0.095 | 0.655 |
| 7 | 0.986 | 0.027 | 0.566 |
| 8 | 3.72 | 0.007 | 0.788 |

At 4 MV/cm entry is slow and most visits to $2'$ fail. Near 7 MV/cm entry and relaxation are comparable and returns are rare. At 8 MV/cm entry is fast, and the relaxation rate $c$ becomes the bottleneck.

The table shows a trend, not precise values. Confinement in the silicon also raises the hole energy with field, by roughly 0.04 eV per MV/cm, which lowers $\Delta$ further. If $\Delta=0$ is kept at 6 MV/cm, including a shift of this size changes $C^2$ to about 0.65 at 7 MV/cm and 0.91 at 8 MV/cm, so the crossover comes at a lower field.

**What the example leaves out.** Nuclear tunnelling, estimated for one 50 meV phonon mode at $G=0$, multiplies $a$ and $b$ by 2.25. If $c$ keeps its classical value, the mean falls to 4.5 s, yet $C^2$ hardly changes, from 0.655 to 0.654. The reason lies in the formula. If $a$ and $b$ are both multiplied by $y$,

$$
1-C^2=\frac{2yac}{[y(a+b)+c]^2}=\frac{2ac}{\left[\sqrt y\,(a+b)+c/\sqrt y\right]^2},
$$

and the bracket is unchanged when $y$ is replaced by $y_0^2/y$, with $y_0=c/(a+b)=0.512/0.340=1.51$. The factor $y=1$ therefore has the partner $y_0^2\approx2.27$, close to 2.25. The near equality is an accident of these rates, and it holds only while $c$ stays classical. For the same mode, tunnelling in the relaxation step raises $c$ by about 9% if the barrier top is smooth and parabolic, which leaves $C^2\approx0.65$. If the barrier is a sharp crossing of two parabolas, with state 2 between 0 and 1 eV below $2'$, $c$ rises by a factor of about 4 to 6, the mean falls to 2.3–2.5 s and $C^2$ rises to 0.71–0.77.

Doubling the hole mass, as a rough stand-in for further subbands, doubles the density of hole states, and with it both $n_0$ and the prefactor $K$. The mean rises to 8.8 s and $C^2$ to 0.77. At fixed sheet density the hole gas becomes less degenerate and $\eta$ falls. The return rate $b$ rises by a factor of about 2.55, because there are more hole states and a larger part of them is empty. The capture rate $a$ falls by about 12%, and the ratio $a/b=e^\eta$ drops from 2.57 to 0.89. Exchange with the gate, estimated with a 3.2 eV tunnelling barrier and without a phonon barrier, is about $2\times10^{-6}$ of $c$ for this 5 nm oxide at 6 MV/cm. A tunnelling mass of 0.4 instead of 0.5 electron masses would raise this to about $10^{-4}$, which is still negligible, but the figure should not be carried over to thinner oxides or to higher fields. At 8 MV/cm the same estimates give about $2\times10^{-3}$ and $0.07$ of $c$; the latter exceeds $b$, although adding it to $b$ moves $C^2$ only from 0.788 to 0.792. A parallel route through a neutral metastable state, with assumed barriers of 1.2 eV into it and 0.5 eV back, and no phonon barrier for the hole capture that follows, changes the mean to 6.7 s and $C^2$ to 0.657 at 6 MV/cm. At 4 MV/cm, where the main route is slow, the same parallel route halves the mean, from 266 s to about 138 s, while $C^2$ stays at 0.995.

At 300 K and the same field, the mean is $5.5\times10^4$ s, about 15 hours, and $C^2=0.97$, because relaxation is then much slower than entry. Nuclear tunnelling now multiplies $a$ and $b$ by about 6. With $c$ left at its classical value, the mean changes by only 2%, and $C^2$ becomes 0.995. Tunnelling in the relaxation step itself, which sets the mean here, is not included, and its size depends on the shape of the barrier. For a 50 meV mode it would shorten the mean by about 15% if the barrier top is smooth and parabolic, but by more than a factor of ten if the barrier is a sharp crossing of two parabolas. The 15 hours is therefore a classical estimate that may be far too long.

**The model beside a real device.** The field of 6 MV/cm is about 0.6 of a rough breakdown field of 10 MV/cm. It belongs to accelerated stress rather than ordinary operation. The least certain inputs are the barriers, which differ from defect to defect in an amorphous oxide. Raising the relaxation barrier by 0.1 eV, with $a$ and $b$ fixed, divides $c$ by $e^{0.1/0.03431}\approx18$; the formulas then give a mean of about 54 s and $C^2\approx0.90$. The absolute time is thus an illustration, while the bounds do not depend on these values.

The assumption most directly at risk in a measurement is the definition of capture. State $2'$ is already charged. The mean number of visits to it is $d/c$, each lasting $1/d$ on average, so the mean time spent there before capture is $1/c$, a share

$$
\frac{1/c}{S/(ac)}=\frac aS=0.29
$$

of the total. An instrument fast enough to register the first entry into $2'$ measures a single exponential wait, with mean $1/a=4.1$ s instead of 6.8 s and $C^2=1$.

**Where the upper bound fails.** The starting state matters. A capture from state 1 is an exponential wait followed by an independent capture from $2'$. Subtracting the first wait leaves the mean $S/(ac)-1/a=(a+b)/(ac)$ and the variance $(S^2-2ac-c^2)/(ac)^2$. Since $S^2=(a+b)^2+2c(a+b)+c^2$, a start in $2'$ has

$$
C^2_{2'}=\frac{(a+b)^2+2bc}{(a+b)^2}=1+\frac{2bc}{(a+b)^2}\ge1 .
$$

For the trap at 6 MV/cm this is 1.84. Some captures follow at once, while others need a full new cycle. An experiment that begins before the defect has settled in state 1 can therefore exceed the bound, provided that a large enough share of the captures starts in $2'$, more than about 37% for this trap.

A second route can do the same. Let state 1 lead to one intermediate state at $1\ \mathrm{s^{-1}}$, which is left for state 2 at $10\ \mathrm{s^{-1}}$, and to another at $0.1\ \mathrm{s^{-1}}$, which is left at $0.01\ \mathrm{s^{-1}}$. One defect in eleven takes the slow route and waits about 100 s there, and $C^2=17$.

Pooling the capture times of different traps also removes the upper bound, but not the lower one. If a trap has mean $m$ and squared coefficient of variation $C_m^2\ge1/2$, its second moment is $m^2(1+C_m^2)\ge\tfrac32m^2$. Averaging over traps, marked by a bar, and using $\overline{m^2}\ge\bar m^2$,

$$
C^2_{\rm pool}=\frac{\overline{m^2(1+C_m^2)}}{\bar m^2}-1
\ge\frac32\,\frac{\overline{m^2}}{\bar m^2}-1\ge\frac12 .
$$

A value above 1 may thus come from a spread of traps, a start in $2'$ or a parallel route. For independent captures that all start in state 1, a true value below $1/2$ cannot come from this chain, whatever its rates. The full numerical output follows.

## Table of computed values

```
Random scan, 10000 rate sets: CV2 from 0.50031 to 1.0000000
Minimum over a at b=0.3/s, c=0.7/s: a=1.0000/s, CV2=0.6500
Parallel-route counterexample, rates 1.0, 10.0, 0.1, 0.01 /s: CV2=17.04
Trap depth 0.8 nm, oxide 5.0 nm, stress temperature 398.15 K
Reorganization energy 2.5 eV, zero-field level 0.48 eV
Capture prefactor 1e+12 /s, relaxation prefactor 1e+13 /s
Relaxation barrier 1.05 eV, hole tunnel barrier 4.5 eV
Hole mass 0.6 m_e, oxide tunnel mass 0.5 m_e
Oxide permittivity 3.9, depletion charge 2e+12 /cm2
kT at stress = 0.03431 eV
Field sweep at stress temperature (a, b, c in 1/s; mean in s):
  4 MV/cm: a=0.01165 b=1.065 c=0.5118 mean=266.4 CV2=0.9953
  5 MV/cm: a=0.05611 b=0.3255 c=0.5118 mean=31.11 CV2=0.9280
  6 MV/cm: a=0.2445 b=0.09533 c=0.5118 mean=6.805 CV2=0.6549
  7 MV/cm: a=0.9862 b=0.02675 c=0.5118 mean=3.021 CV2=0.5658
  8 MV/cm: a=3.724 b=0.007191 c=0.5118 mean=2.226 CV2=0.7882
Main case, field 6.0 MV/cm:
  hole sheet density = 1.093e+13 /cm2
  hole Fermi energy over kT = 0.942
  level offset with field = -0.000 eV
  tunnelling factor = 6.384e-06
  S = a+b+c = 0.8517 /s, ac = 0.12516 /s2
  mean = 6.8047 s, variance = 30.3247 s2
  standard deviation = 5.5068 s, CV2 = 0.6549
  quadrature: mean = 6.8047 s, variance = 30.3247 s2
  simulation, 200000 runs: mean = 6.7925 s, CV2 = 0.6530
  decay rates = 0.6629 and 0.1888 /s
  return probability b/(b+c) = 0.1570
  largest return probability allowed by CV2 = 0.3098
  mean number of failed visits b/c = 0.1863
  share of waiting time in metastable state = 0.2871
  CV2 for a start in the metastable state = 1.8448
  captured by 0.1 mean: chain 0.0240, single rate 0.0952
Neglected effects, main case:
  nuclear tunnelling, phonon 0.05 eV: a and b times 2.250, mean 4.5331 s, CV2 0.6544
  doubled hole mass: mean 8.7775 s, CV2 0.7655
  gate exchange, barrier 3.2 eV, no phonon barrier: 8.85e-07 /s, over c: 1.73e-06
  neutral metastable route, barriers 1.2 and 0.5 eV: mean 6.6839 s, CV2 0.6574
  field over rough breakdown field of 10.0 MV/cm = 0.60
  at 300.0 K: a=9.240e-04 b=2.098e-04 c=2.295e-05 /s, mean 5.455e+04 s, CV2 0.9683
  at 300.0 K with nuclear tunnelling: a and b times 6.059, mean 5.365e+04 s, CV2 0.9946
```
